# A vanishing DIIS commutator does not prove the ground state

Two self-consistent-field calculations on H$_2$ at a bond length of 5.0 bohr, in the same minimal basis and with the same program, each stop after five diagonalizations. In both, the DIIS error is below $10^{-9}$ hartree and the electrons occupy the lowest orbital of the final Fock matrix. One energy is $-0.6864$ hartree, the other $-0.6017$ hartree. They differ by 0.0847 hartree, or 2.31 eV, and only the starting orbitals were different.

If a vanishing error proved that the ground state had been found, the second run could not exist. What the error does measure can be read off from this molecule.

## The quantity that vanishes

Take a closed-shell determinant with real orbitals and fixed nuclei, in hartree atomic units. Let $S$ be the overlap matrix of the basis, and let the columns of $C$ be the occupied orbitals, with $C^TSC=1$. The density matrix is $P=2CC^T$, where the 2 counts the spins. The Fock matrix $F(P)=h+G(P)$ contains the one-electron part $h$ and the mean field $G(P)$ of the electrons. The DIIS error is

$$e=FPS-SPF .$$

Pulay's DIIS stores several Fock matrices $F_k$ with their errors $e_k$. It forms $\bar F=\sum_k c_kF_k$ with $\sum_k c_k=1$, choosing the coefficients that make $\sum_k c_ke_k$ as small as possible, and diagonalizes $\bar F$ to obtain new orbitals. The energy does not enter this prescription.

Error norms below are Frobenius norms of $S^{-1/2}eS^{-1/2}$, the error expressed in an orthonormal basis.

## The doubly excited solution

The minimal basis (STO-3G) has one function on each atom. Their normalized sum is the bonding orbital $g$, and their normalized difference is the antibonding orbital $u$. Under reflection through the midplane, $g$ is even and $u$ is odd.

Put both electrons into $u$, so that $P=2uu^T$. For any doubly occupied orbital $\phi$, the Fock matrix elements are

$$F_{pq}=h_{pq}+2(pq|\phi\phi)-(p\phi|q\phi).$$

With $\phi=u$, the element coupling $g$ and $u$ is

$$F_{gu}=h_{gu}+2(gu|uu)-(gu|uu)=0,$$

because each integral contains an odd total number of $u$ factors and changes sign under reflection. Since $g$ and $u$ form a complete $S$-orthonormal set in this basis, $Sgg^T+Suu^T=1$. Therefore

$$Fu=Sg\,(g^TFu)+Su\,(u^TFu)=\varepsilon_u Su .$$

Transposition gives $u^TF=\varepsilon_u u^TS$. Both products in the error are now equal:

$$FPS=2(Fu)(u^TS)=2\varepsilon_u Suu^TS,\qquad SPF=2(Su)(u^TF)=2\varepsilon_u Suu^TS .$$

Hence $e=0$. The same argument with $g$ and $u$ exchanged gives $e=0$ for $g^2$. It holds at any bond length, and it does not ask which orbital energy is lower.

Write $J_{pq}=(pp|qq)$ and $K=(gu|gu)$. The energy of two electrons in $\phi$ is $E_{\rm nuc}+2h_{\phi\phi}+(\phi\phi|\phi\phi)$. At 1.4 bohr this gives, in hartree,

$$E(g^2)=0.7143+2(-1.2528)+0.6746=-1.1167,$$

$$E(u^2)=0.7143+2(-0.4756)+0.6975=0.4606 .$$

The second solution lies 1.5773 hartree, or 42.92 eV, above the first. Its computed error norm is $5\times10^{-17}$ hartree, which is rounding noise.

## The error is a slope

To see what a nonzero error means, let the occupied orbital turn from $g$ to $u$:

$$\phi(\theta)=\cos\theta\,g+\sin\theta\,u,\qquad x=\sin^2\theta .$$

The angle $\theta$ is the only freedom of a real, doubly occupied orbital in this basis. The one-electron energy is $2h_{gg}(1-x)+2h_{uu}x$, since $h_{gu}=0$. For the repulsion, use

$$\phi\phi=\cos^2\theta\,gg+2\sin\theta\cos\theta\,gu+\sin^2\theta\,uu .$$

In $(\phi\phi|\phi\phi)$ the terms odd in $u$ vanish. The product of $gg$ with $uu$ occurs twice and gives $2x(1-x)J_{gu}$. The square of the middle term gives $4x(1-x)K$. Thus

$$E=E_{\rm nuc}+2h_{gg}(1-x)+2h_{uu}x+J_{gg}(1-x)^2+J_{uu}x^2+(2J_{gu}+4K)x(1-x).$$

Because $dx/d\theta=2\sin\theta\cos\theta=\sin2\theta$,

$$\frac{dE}{d\theta}=\sin2\theta\,\frac{dE}{dx},$$

$$\frac{dE}{dx}=2(h_{uu}-h_{gg})-2J_{gg}(1-x)+2J_{uu}x+(2J_{gu}+4K)(1-2x).$$

The factor $\sin2\theta$ vanishes at $\theta=0$ and at $\theta=90^\circ$, so $g^2$ and $u^2$ are both stationary. The general proof below shows that the error norm equals $|dE/d\theta|/\sqrt2$.

A small error therefore does not even imply a low energy. At 1.4 bohr and $\theta=30^\circ$, the error norm is 1.1741 hartree and the energy is $-0.5949$ hartree. The $u^2$ solution has zero error and lies more than 1 hartree higher.

## Does the filling order expose the excited solution?

In the field of $u^2$, the Fock formula gives

$$\varepsilon_u=h_{uu}+2J_{uu}-J_{uu}=h_{uu}+J_{uu},\qquad \varepsilon_g=h_{gg}+2J_{gu}-K .$$

At 1.4 bohr these are $\varepsilon_u=0.2219$ and $\varepsilon_g=-0.1069$ hartree. The empty orbital is the lower one, so $u^2$ violates aufbau filling, the rule that the lowest orbitals are occupied. A program that tests the error before diagonalizing accepts $u^2$ without a single step. One that diagonalizes first and fills the lowest orbital moves to $g$. When the starting orbital is tilted by $5^\circ$ from $u$, plain aufbau iteration without DIIS reaches $g^2$ after nine diagonalizations.

At 5.0 bohr the order is reversed:

$$\varepsilon_u=-0.6482+0.4947=-0.1535,$$

$$\varepsilon_g=-0.6836+2(0.4873)-0.2877\approx0.003 .$$

Now $u^2$ obeys aufbau filling in its own field, although it is still the higher solution.

The large-distance limit explains the reversal. Let $a$ and $b$ be the two atomic functions, with negligible overlap, and let $U=(aa|aa)$. Then $gg$ and $uu$ both become $(aa+bb)/2$, while $gu$ becomes $(aa-bb)/2$. With $(aa|bb)\to1/R$,

$$J_{gg},J_{uu},J_{gu}\to\tfrac12\left(U+\tfrac1R\right),\qquad K\to\tfrac12\left(U-\tfrac1R\right),\qquad h_{gg}-h_{uu}\to0 .$$

Consequently $\varepsilon_g-\varepsilon_u\to J_{gu}-K=1/R$, which is positive. Near equilibrium the large difference $h_{gg}-h_{uu}=-0.7772$ hartree outweighs this repulsion effect. The numerical search finds the change of order at 2.418 bohr in this basis. The distance depends on the basis: it is 2.26, 2.28 and 2.29 bohr in 6-31G, cc-pVDZ and cc-pVTZ.

## Does a local stability test expose it?

Differentiate $dE/d\theta=\sin2\theta\,(dE/dx)$ once more. At $\theta=90^\circ$, $\sin2\theta=0$ and $\cos2\theta=-1$, so

$$E''(u^2)=-2\left.\frac{dE}{dx}\right|_{x=1}
=4(h_{gg}-h_{uu}-J_{uu}+J_{gu}+2K).$$

Inserting $\varepsilon_g-\varepsilon_u=h_{gg}-h_{uu}+2J_{gu}-K-J_{uu}$ gives the equivalent form

$$E''(u^2)=4(\varepsilon_g-\varepsilon_u+3K-J_{gu}).$$

The orbital-energy difference is only part of the curvature. The rest arises because the mean field changes when the orbital turns. Filling order and stability are therefore different criteria.

At 1.4 bohr the curvature is $-1.7944$ hartree/rad$^2$, and $u^2$ is a maximum. At 5.0 bohr it is

$$4(-0.0354-0.4947+0.4873+0.5754)\approx2.13\ \text{hartree/rad}^2,$$

and $u^2$ is a local minimum. The sign change is found at 2.254 bohr in this basis. Larger bases offer more rotations, and the lowest curvature changes sign at 2.53, 2.75 and 2.88 bohr in 6-31G, cc-pVDZ and cc-pVTZ, which is beyond the change of filling order rather than before it. At 5.0 bohr the lowest curvature stays positive but falls to 0.72 hartree/rad$^2$ in cc-pVTZ. At 5.0 bohr the excited solution thus passes the commutator test, the aufbau test and the stability test within real, doubly occupied orbitals.

Between the two minima there must be a maximum. The coefficient of $x^2$ in the energy is $J_{gg}+J_{uu}-2J_{gu}-4K$, which is $-1.1499$ hartree at 5.0 bohr. Setting $dE/dx=0$ gives

$$x=\frac{2(h_{uu}-h_{gg})-2J_{gg}+2J_{gu}+4K}{2(2J_{gu}+4K-J_{gg}-J_{uu})}
=\frac{1.2346}{2.2998}=0.5368 .$$

This is a third solution with zero error, at $\theta=47.11^\circ$ and $E=-0.3550$ hartree. It has neither even nor odd symmetry, so vanishing of the error is not tied to orbitals fixed by symmetry. Its occupied orbital, at 0.1096 hartree, lies above the empty one at $-0.2663$ hartree.

The negative coefficient also settles which solution is lowest in this family. A function of $x$ that curves downward everywhere has its minimum over $0\le x\le1$ at an end, and comparison of the two end energies selects $g^2$. This argument uses the whole energy curve, which the commutator at one point does not contain.

## Why DIIS can settle on the excited solution

Near $u^2$ write $\phi\approx u+\delta g$, with small $\delta$. To first order, $\phi\phi=uu+2\delta gu$, and the Fock coupling becomes

$$F_{gu}=4\delta K-\delta(J_{gu}+K)=\delta(3K-J_{gu}).$$

The first term is the Coulomb part and the second the exchange part. When $u$ is the lower orbital, first-order perturbation theory gives the next admixture of $g$:

$$\delta'=\frac{F_{gu}}{\varepsilon_u-\varepsilon_g}
=-\frac{3K-J_{gu}}{\varepsilon_g-\varepsilon_u}\,\delta .$$

At 5.0 bohr the factor is $-0.3758/0.1567\approx-2.4$. Plain iteration would drive a small deviation away from $u^2$, even though $u^2$ is a local energy minimum among real, doubly occupied orbitals. This is not peculiar to the excited solution. Near $g^2$ the same argument gives $-0.3758/0.2415\approx-1.6$, and plain iteration started $5^\circ$ from either solution oscillates without converging.

DIIS removes this instability. The error is antisymmetric, since $e^T=SPF-FPS=-e$. A $2\times2$ antisymmetric matrix has one independent element, so two different errors can be combined to give zero. Near $u^2$ that element is proportional to $\delta$, and zero combined error means $\sum_kc_k\delta_k=0$. The coupling in $\bar F$ is then $(3K-J_{gu})\sum_kc_k\delta_k=0$ to first order, and diagonalization returns $u$. The method has found the nearby zero of the slope, as it was built to do.

In the numerical runs, two-vector DIIS with aufbau filling reaches $u^2$ from an orbital tilted by $5^\circ$ from $u$, and $g^2$ from one tilted by $5^\circ$ from $g$. These are the two calculations of the opening paragraph. The argument is local: from a tilt of $10^\circ$ from $u$ the same scheme still reaches $u^2$, but from a tilt of $20^\circ$ it ends at $g^2$.

## The correct general statement

For a real closed-shell determinant in a finite basis, with $F$ built from the determinant's own $P$, the following three conditions are equivalent:

1. The DIIS error vanishes.
2. The occupied space is spanned by eigenvectors of $F(P)$.
3. The energy is stationary under every small real rotation of the doubly occupied orbitals.

**Proof that 1 and 2 are equivalent.** Let the columns of $V$ be the empty orbitals, so that $W=(C\;V)$ is a complete set with $W^TSW=1$. Use $i,j$ for occupied and $a,b$ for empty orbitals. Since $P=2CC^T$, the product $PS$ doubles an occupied orbital and annihilates an empty one:

$$PSc_i=2c_i,\qquad PSc_a=0 .$$

The transposed relations are $c_i^TSP=2c_i^T$ and $c_a^TSP=0$. The blocks of the error follow:

$$c_i^Tec_j=2F_{ij}-2F_{ij}=0,\qquad c_a^Tec_b=0,$$

$$c_a^Tec_i=2F_{ai},\qquad c_i^Tec_a=-2F_{ia}.$$

The matrix $S^{1/2}W$ is orthogonal and therefore leaves the Frobenius norm unchanged. Each $F_{ai}$ appears twice, with factor 2, so

$$\|S^{-1/2}eS^{-1/2}\|=\sqrt{2\cdot4\sum_{ai}F_{ai}^2}=2\sqrt2\,\Big(\sum_{ai}F_{ai}^2\Big)^{1/2}.$$

The error vanishes if and only if every $F_{ai}$ vanishes. In that case completeness, $SCC^T+SVV^T=1$, gives

$$FC=SC(C^TFC)+SV(V^TFC)=SC(C^TFC).$$

An orthogonal rotation among the occupied orbitals diagonalizes $C^TFC$ and leaves $P$ unchanged. The rotated orbitals are eigenvectors of $F$. Conversely, if $Fc_i=\varepsilon_iSc_i$ for all occupied orbitals, then $F_{ai}=\varepsilon_ic_a^TSc_i=0$. The order of the $\varepsilon_i$ is used nowhere.

**Proof that 1 and 3 are equivalent.** The energy is $E=E_{\rm nuc}+\mathrm{Tr}\,Ph+\frac12\mathrm{Tr}\,PG(P)$. The map $G$ is linear, and the symmetry of the two-electron integrals gives $\mathrm{Tr}\,PG(\delta P)=\mathrm{Tr}\,\delta P\,G(P)$. The two variations of the last term are therefore equal, and

$$\delta E=\mathrm{Tr}\,\delta P\,h+\mathrm{Tr}\,\delta P\,G(P)=\mathrm{Tr}\,\delta P\,F .$$

Rotations within the occupied space do not change $P$. A small mixing with empty orbitals is $\delta c_i=\sum_a\kappa_{ai}c_a$, which gives

$$\delta P=2\sum_{ai}\kappa_{ai}(c_ac_i^T+c_ic_a^T),\qquad
\delta E=4\sum_{ai}\kappa_{ai}F_{ai}.$$

This vanishes for all $\kappa_{ai}$ if and only if every $F_{ai}=0$, which is condition 1. $\square$

For H$_2$ there is one pair $ai$, so $dE/d\theta=4F_{ai}$ and the error norm is $2\sqrt2|F_{ai}|=|dE/d\theta|/\sqrt2$, as used above.

The requirement that $F$ come from the same $P$ is essential. At 5.0 bohr, take the lowest eigenvector of the Fock matrix built at $\theta=30^\circ$. Its density gives an error norm of about $10^{-16}$ hartree with that old Fock matrix, but 0.3528 hartree with its own. The first number shows only that a diagonalization was done correctly.

## What "ground state" can mean here

Even $g^2$ is only the lowest determinant of the restricted family. The Hamiltonian couples $g^2$ to $u^2$ through $K$, since moving both electrons from $g$ to $u$ leaves the single integral $(gu|gu)$. Configurations with one electron in each orbital are odd and do not mix with these two. The lower eigenvalue is

$$E_-=\frac{E(g^2)+E(u^2)}2-\sqrt{\left(\frac{E(u^2)-E(g^2)}2\right)^2+K^2}.$$

At 5.0 bohr this is $-0.64405-\sqrt{0.04235^2+0.2877^2}=-0.9349$ hartree. It agrees with full configuration interaction in this basis and lies 0.2485 hartree below $g^2$. At 1.4 bohr the corresponding lowering is 0.0206 hartree. These energies belong to a very small basis and are not predictions for experiment. In cc-pVTZ at 5.0 bohr the $u^2$ solution lies 0.106 rather than 0.0847 hartree above $g^2$, and full configuration interaction lies 0.146 rather than 0.2485 hartree below $g^2$.

A converged commutator should be reported as a stationary solution. Checking the occupations, testing stability and comparing the energies reached from different starts can reveal a lower solution. The stretched molecule shows that the reach of the stability test matters. There the excited solution passes the occupation check and the stability test within real, doubly occupied orbitals, and another start uncovers $g^2$. A test that admits complex orbitals also exposes it. For $\phi=\cos\theta\,g+i\sin\theta\,u$ the density $\phi^*\phi=(1-x)\,gg+x\,uu$ has no $gu$ term, so the $4K$ term drops out of the energy. The curvature at $u^2$ becomes $4(h_{gg}-h_{uu}-J_{uu}+J_{gu})=4(-0.0354-0.4947+0.4873)\approx-0.17$ hartree/rad$^2$, which is negative. A test that turns the two spin orbitals in opposite directions gives $4(\varepsilon_{\rm empty}-\varepsilon_{\rm occ}-J_{gu}-K)$, which is $-2.47$ hartree/rad$^2$ at $u^2$ and $-2.13$ hartree/rad$^2$ at $g^2$. It rejects both solutions, and the spin-unrestricted determinant lies near $-0.934$ hartree.

## Numbers as computed

```
Six-function test: 20 subsets, largest error 1.4e-15, mixed space 1.257
--- H2, STO-3G, R = 1.4 bohr ---
Overlap S12 = 0.6593; E_nuc = 0.7143 hartree
h_gg, h_uu = -1.2528, -0.4756 hartree
J_gg, J_uu = 0.6746, 0.6975 hartree
J_gu, K = 0.6636, 0.1813 hartree
E(g^2), E(u^2) = -1.1167, 0.4606 hartree
E(u^2)-E(g^2) = 1.5773 hartree = 42.92 eV
Error norm g^2, u^2 = 0.0e+00, 4.9e-17 hartree
At theta = 30 deg: E = -0.5949, error norm = 1.1741 hartree
Field of g^2: eps_g, eps_u = -0.5782, 0.6703 hartree
Field of u^2: eps_g, eps_u = -0.1069, 0.2219 hartree
Curvature at u^2 = -1.7944 hartree/rad^2
Lowest orbital of 30-deg Fock matrix: error with old F 8.2e-16, with own F 0.1615 hartree
Full CI energy = -1.1373 hartree; below g^2 by 0.0206 hartree
--- H2, STO-3G, R = 5.0 bohr ---
Overlap S12 = 0.0375; E_nuc = 0.2000 hartree
h_gg, h_uu = -0.6836, -0.6482 hartree
J_gg, J_uu = 0.4808, 0.4947 hartree
J_gu, K = 0.4873, 0.2877 hartree
E(g^2), E(u^2) = -0.6864, -0.6017 hartree
E(u^2)-E(g^2) = 0.0847 hartree = 2.31 eV
Error norm g^2, u^2 = 3.0e-16, 3.2e-16 hartree
At theta = 30 deg: E = -0.4496, error norm = 0.4040 hartree
Field of g^2: eps_g, eps_u = -0.2028, 0.0387 hartree
Field of u^2: eps_g, eps_u = 0.0032, -0.1535 hartree
Curvature at u^2 = 2.1305 hartree/rad^2
Lowest orbital of 30-deg Fock matrix: error with old F 7.4e-17, with own F 0.3528 hartree
Full CI energy = -0.9349 hartree; below g^2 by 0.2485 hartree
--- Changes on stretching ---
u^2 begins to obey aufbau at R = 2.418 bohr
u^2 turns from maximum to local minimum at R = 2.254 bohr
--- Mixed-symmetry solution, R = 5.0 bohr ---
theta = 47.11 deg; u share = 0.5368
E = -0.3550 hartree; error norm = 1.9e-16 hartree
Occupied, empty orbital energy = 0.1096, -0.2663 hartree
--- Iterations with aufbau filling, threshold 1e-9 hartree ---
R=1.4, exact u^2 start, plain: 0 diagonalizations, u share 1.0000, E = 0.4606 hartree
R=1.4, u^2 tilted 5 deg, plain: 9 diagonalizations, u share 0.0000, E = -1.1167 hartree
R=5.0, u^2 tilted 5 deg, DIIS: 5 diagonalizations, u share 1.0000, E = -0.6017 hartree
R=5.0, g^2 tilted 5 deg, DIIS: 5 diagonalizations, u share 0.0000, E = -0.6864 hartree
```
